# Stable and unstable charging of an insulator at unit electron yield: a numerical check

```python
# Result under test: a floating insulator under a monoenergetic electron beam obeys
#   C dV/dt = J*(sigma(E) - 1),  E = gun energy + e*V,
# so the upper unit-yield crossover E2 is stable and the lower one E1 is unstable,
# provided that emitted electrons are collected and leakage is weak.
# V: surface potential (V); E: landing energy (eV); J: incident current density;
# C: capacitance per area; sigma = secondary yield + backscattered fraction.
# Energies in eV and potentials in V share their numbers; the rest is SI inside.
import numpy as np
from scipy.constants import epsilon_0, e as charge, m_e
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq

# Rough typical inputs for an insulating carrier wafer under a flood beam
thickness, gap, eps_r = 0.5e-3, 20e-3, 4.0
J = 1.0e-4                         # A/m2, equal to 10 nA/cm2
peak_yield, peak_energy, backscatter = 2.5, 400.0, 0.15
range_power = 5.0 / 3.0
emission_T = 2.0                   # eV, secondary energy parameter
resistivity = 1.0e14               # ohm m
implant_depth = 0.2e-6             # m
beam_spread = 0.5                  # eV, standard deviation
C_gap = epsilon_0 / gap
C = eps_r * epsilon_0 / thickness + C_gap

# Range over escape length at the yield maximum
z = brentq(lambda y: range_power * y / np.expm1(y) - (range_power - 1), 0.1, 10)


def secondary(E):
    x = np.maximum(E, 1e-9) / peak_energy
    y = z * x**range_power
    return peak_yield * x * (-np.expm1(-y) / y) * z / (-np.expm1(-z))


def sigma(E):
    return backscatter + secondary(E)


def sigma_slope(E):
    y = z * (E / peak_energy)**range_power
    return secondary(E) / E * (1 - range_power + range_power * y / np.expm1(y))


def rate(V, gun, collector, leak=0.0):
    escape = np.exp(-max(V - collector, 0.0) / emission_T)
    emitted = backscatter + secondary(gun + V) * escape
    return (J * (emitted - 1) - leak * V) / C


def follow(gun, collector, start, duration, leak=0.0):
    # Integration ends if the landing energy reaches zero: the beam then turns back.
    def turned_back(t, v):
        return gun + v[0]
    turned_back.terminal = True
    turned_back.direction = -1
    result = solve_ivp(lambda t, v: [rate(v[0], gun, collector, leak)],
                       (0, duration), [start], method="LSODA", rtol=1e-10,
                       atol=1e-10, events=turned_back, dense_output=True)
    assert result.success
    return result


# Electrostatics: finite-volume Poisson solution with plate, gap and sheet charge
def poisson_surface(sheet, depth_cells, collector, cells=50):
    links = np.r_[np.full(cells, eps_r * epsilon_0 * cells / thickness),
                  np.full(cells, epsilon_0 * cells / gap)]
    matrix = (np.diag(links[:-1] + links[1:])
              - np.diag(links[1:-1], 1) - np.diag(links[1:-1], -1))
    source = np.zeros(2 * cells - 1)
    source[cells - 1 - depth_cells] = sheet
    source[-1] += links[-1] * collector
    return np.linalg.solve(matrix, source)[cells - 1]


for cells_down in (0, 10, 30):
    numeric = poisson_surface(-3e-5, cells_down, 200.0)
    formula = (-3e-5 * (1 - cells_down / 50) + C_gap * 200.0) / C
    assert abs(numeric - formula) < 1e-7 * abs(formula)

# Yield shape from uniform energy loss and exponential escape along the path
def yield_integral(E):
    y = z * (E / peak_energy)**range_power
    return E * quad(lambda s: np.exp(-y * s), 0, 1)[0]


for E in (30.0, 150.0, 900.0, 3000.0):
    expected = peak_yield * yield_integral(E) / yield_integral(peak_energy)
    assert abs(secondary(E) / expected - 1) < 1e-7
    difference = (sigma(E * 1.0001) - sigma(E * 0.9999)) / (0.0002 * E)
    assert abs(difference / sigma_slope(E) - 1) < 1e-5
grid = np.geomspace(0.1, 1e5, 40001)
assert abs(grid[np.argmax(sigma(grid))] / peak_energy - 1) < 2e-3
assert np.count_nonzero(np.diff(np.sign(sigma(grid) - 1))) == 2
E1 = brentq(lambda E: sigma(E) - 1, 1.0, peak_energy)
E2 = brentq(lambda E: sigma(E) - 1, peak_energy, 1e5)

# Escape over a planar barrier, from the energy and angle distribution
for barrier in (0.5, 2.0, 6.0):
    fraction = dblquad(lambda c, w: 2 * c * w * np.exp(-w / emission_T)
                       / emission_T**2, barrier, 40 * emission_T,
                       lambda w: np.sqrt(barrier / w), lambda w: 1.0)[0]
    assert abs(fraction / np.exp(-barrier / emission_T) - 1) < 1e-5

# Small deviations: integrated motion against the linear rate
gun_high = 3300.0
rates = {}
for name, crossing in (("first", E1), ("second", E2)):
    rates[name] = J * sigma_slope(crossing) / C
    for offset in (0.1, -0.1):
        duration = 1 / abs(rates[name])
        path = follow(gun_high, 0.0, crossing - gun_high + offset, duration)
        final_offset = path.y[0, -1] - (crossing - gun_high)
        measured = np.log(final_offset / offset) / duration
        assert abs(measured / rates[name] - 1) < 2e-3
assert rates["first"] > 0 > rates["second"]

# Count single electrons in many independent copies, with a chosen voltage step
# per electron; no rate equation is used
rng = np.random.default_rng(7)


def counted_offset(crossing, offset, volts_per_electron, electrons, copies):
    E = np.full(copies, crossing + offset)
    for _ in range(electrons):
        emitted = rng.poisson(secondary(E)) + (rng.random(copies) < backscatter)
        E += volts_per_electron * (emitted - 1)
    return E.mean() - crossing


counts = []
for crossing, offset, step, number, copies in (
        (E1, 5.0, 0.05, 1000, 2000), (E1, -5.0, 0.05, 1000, 2000),
        (E2, 150.0, 1.0, 2500, 1000), (E2, -150.0, 1.0, 2500, 1000)):
    counted = counted_offset(crossing, offset, step, number, copies)
    linear = offset * np.exp(sigma_slope(crossing) * step * number)
    # Allows for sampling noise and the curvature of the yield
    assert abs(counted / linear - 1) < 0.08
    counts.append((crossing, offset, counted, linear))

# Fate of starts on both sides of the crossovers
for landing in (5.0, 50.0, E1 - 1, E1 + 1, 500.0, 2000.0, 3200.0):
    end = gun_high + follow(gun_high, 0.0, landing - gun_high, 100.0).y[0, -1]
    assert abs(end - (0.0 if landing < E1 else E2)) < 0.01

# Worked cases
high = follow(gun_high, 0.0, 0.0, 80.0)
V_high = high.y[0, -1]
assert abs(V_high - (E2 - gun_high)) < 0.01
V90 = 0.9 * (E2 - gun_high)
t90 = brentq(lambda t: high.sol(t)[0] - V90, 0.0, 80.0)
t90_integral = C / J * quad(lambda V: 1 / (sigma(gun_high + V) - 1), 0, V90)[0]
assert abs(t90 / t90_integral - 1) < 1e-5
up = follow(80.0, 0.0, -5.0, 20.0)
down = follow(80.0, 0.0, -15.0, 20.0)
low = follow(60.0, 0.0, 0.0, 20.0)
assert len(down.t_events[0]) == 1 and len(low.t_events[0]) == 1
locked = follow(1500.0, 0.0, 0.0, 20.0)
from_above = follow(1500.0, 0.0, 20.0, 20.0)
pickup = C_gap * 2000.0 / C
biased = follow(1500.0, 2000.0, pickup, 80.0)
assert abs(biased.y[0, -1] - (E2 - 1500.0)) < 0.01
for path, gun in ((up, 80.0), (locked, 1500.0), (from_above, 1500.0)):
    V = path.y[0, -1]
    lock = emission_T * np.log(secondary(gun + V) / (1 - backscatter))
    assert V > 0 and abs(V - lock) < 1e-5

# Leakage: shift of the stable state, and the leak above which E1 is stable to
# small displacements when the gun energy equals E1 (V=0 there). Just above this
# leak an unstable state remains at lower landing energy.
leak = 1 / (resistivity * thickness)
V_leak = brentq(lambda V: rate(V, gun_high, 0.0, leak), V_high - 200, V_high + 200)
leak_critical = J * sigma_slope(E1)
for factor in (0.8, 1.2):
    path = follow(E1, 50.0, 0.01, 1 / rates["first"], factor * leak_critical)
    assert (path.y[0, -1] > 0.01) == (factor < 1)
rho_critical = 1 / (leak_critical * thickness)

# Other neglected effects
depth_term = (1 - backscatter) * implant_depth / thickness
E2_depth = brentq(lambda E: sigma(E) - 1 + depth_term, E2, E2 + 500)
exposure = 5 / abs(rates["second"])
layer_field = (1 - backscatter) * J * exposure / (eps_r * epsilon_0)
nodes, weights = np.polynomial.hermite_e.hermegauss(9)
weights = weights / weights.sum()


def spread_shift(crossing):
    return brentq(lambda E: weights @ sigma(E + beam_spread * nodes) - 1,
                  crossing - 5, crossing + 5) - crossing


slow_speed = np.sqrt(2 * charge * emission_T / m_e)
space_charge = J * sigma(peak_energy) / slow_speed * gap**2 / (8 * epsilon_0)
plate_field = gun_high / thickness

print(f"Plate thickness: {thickness*1e3:.2f} mm; collector gap: {gap*1e3:.0f} mm")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Incident current density: {J*1e5:.1f} nA/cm2")
print(f"Capacitance per area C: {C*1e8:.3f} pF/cm2")
print(f"Gap share of C: {100*C_gap/C:.2f} percent")
print(f"Peak secondary yield: {peak_yield:.2f} at {peak_energy:.0f} eV")
print(f"Backscattered fraction: {backscatter:.2f}; range power n: {range_power:.4f}")
print(f"Shape constant z: {z:.4f}")
print(f"Secondary energy parameter T: {emission_T:.1f} eV")
print(f"First crossover E1: {E1:.2f} eV; second E2: {E2:.1f} eV")
print(f"Yield slope at E1: {sigma_slope(E1):.3e} per eV")
print(f"Yield slope at E2: {sigma_slope(E2):.3e} per eV")
print(f"Growth rate at E1: {rates['first']:.3f} 1/s")
print(f"Growth time at E1: {1/rates['first']*1e3:.1f} ms")
print(f"Rate at E2: {rates['second']:.4f} 1/s")
print(f"Relaxation time at E2: {-1/rates['second']:.2f} s")
for crossing, offset, counted, linear in counts:
    print(f"Electron count near {crossing:.0f} eV: offset {offset:.0f} eV"
          f" -> {counted:.2f} eV; linear law {linear:.2f} eV")
print(f"Gun {gun_high:.0f} eV, collector 0 V: final V = {V_high:.1f} V")
print(f"  time to 90 percent of that potential: {t90:.2f} s")
print(f"  first-crossover potential for this gun: {E1-gun_high:.1f} V")
print(f"Gun 80 eV: first-crossover potential {E1-80:.2f} V")
print(f"  start -5 V: final V = {up.y[0,-1]:.3f} V")
print(f"  start -15 V: final V = {down.y[0,-1]:.2f} V after {down.t[-1]:.3f} s")
print(f"Gun 60 eV, start 0 V: final V = {low.y[0,-1]:.2f} V"
      f" after {low.t[-1]:.3f} s")
print(f"Gun 1500 eV, collector 0 V: final V = {locked.y[0,-1]:.3f} V")
print(f"Gun 1500 eV, collector 2000 V: start {pickup:.2f} V,"
      f" final V = {biased.y[0,-1]:.1f} V")
print(f"Plate resistivity: {resistivity*100:.1e} ohm cm")
print(f"Leakage shift of 3300 eV final potential: {V_leak-V_high:.3f} V")
print(f"Resistivity below which E1 is stable to small displacements at V=0: {rho_critical*100:.2e} ohm cm")
print(f"Implantation depth: {implant_depth*1e6:.2f} um")
print(f"Depth shift of E2: {E2_depth-E2:.2f} eV")
print(f"Exposure of five relaxation times: {exposure:.1f} s")
print(f"Upper estimate of implanted-layer field: {layer_field*1e-8:.3f} MV/cm")
print(f"Largest plate field, V = -3300 V: {plate_field*1e-8:.4f} MV/cm")
print(f"Beam energy spread (standard deviation): {beam_spread:.1f} eV")
print(f"Spread shift of E1: {spread_shift(E1):.1e} eV; of E2: {spread_shift(E2):.1e} eV")
print(f"Rough space-charge potential of slow secondaries: {space_charge*1e3:.2f} mV")
print("done: every assertion held")
```

Printed output:

```
Plate thickness: 0.50 mm; collector gap: 20 mm
Relative permittivity: 4.0
Incident current density: 10.0 nA/cm2
Capacitance per area C: 7.128 pF/cm2
Gap share of C: 0.62 percent
Peak secondary yield: 2.50 at 400 eV
Backscattered fraction: 0.15; range power n: 1.6667
Shape constant z: 1.6188
Secondary energy parameter T: 2.0 eV
First crossover E1: 70.43 eV; second E2: 2809.9 eV
Yield slope at E1: 1.118e-02 per eV
Yield slope at E2: -2.017e-04 per eV
Growth rate at E1: 15.688 1/s
Growth time at E1: 63.7 ms
Rate at E2: -0.2829 1/s
Relaxation time at E2: 3.53 s
Electron count near 70 eV: offset 5 eV -> 8.73 eV; linear law 8.75 eV
Electron count near 70 eV: offset -5 eV -> -8.76 eV; linear law -8.75 eV
Electron count near 2810 eV: offset 150 eV -> 92.80 eV; linear law 90.60 eV
Electron count near 2810 eV: offset -150 eV -> -89.81 eV; linear law -90.60 eV
Gun 3300 eV, collector 0 V: final V = -490.1 V
  time to 90 percent of that potential: 8.60 s
  first-crossover potential for this gun: -3229.6 V
Gun 80 eV: first-crossover potential -9.57 V
  start -5 V: final V = 0.239 V
  start -15 V: final V = -80.00 V after 0.158 s
Gun 60 eV, start 0 V: final V = -60.00 V after 0.117 s
Gun 1500 eV, collector 0 V: final V = 0.836 V
Gun 1500 eV, collector 2000 V: start 12.42 V, final V = 1309.9 V
Plate resistivity: 1.0e+16 ohm cm
Leakage shift of 3300 eV final potential: 0.486 V
Resistivity below which E1 is stable to small displacements at V=0: 1.79e+11 ohm cm
Implantation depth: 0.20 um
Depth shift of E2: 1.69 eV
Exposure of five relaxation times: 17.7 s
Upper estimate of implanted-layer field: 0.424 MV/cm
Largest plate field, V = -3300 V: 0.0660 MV/cm
Beam energy spread (standard deviation): 0.5 eV
Spread shift of E1: 3.6e-04 eV; of E2: 7.4e-05 eV
Rough space-charge potential of slow secondaries: 1.78 mV
done: every assertion held
```
